# Why a clean wire with diffuse edges has a magnetoresistance peak: test program

```python
# Result under test: resistance peak of a clean 2D strip with diffuse edges.
# W width, R cyclotron radius, w = W/R, l bulk transport mean free path, k = W/l.
# Resistivity = hbar kF / (n e^2 l_eff).  For l -> infinity and 0 < w < 2:
#   l_eff/W = [4Q + T + S^2/(2-w)] / (pi w^2)
# Q: skipping arcs, T: crossing arcs, S^2/(2-w): Hall difference of the edges.
# Checks: a kinetic-equation solver and a random walk (Einstein relation).
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq


def clean_parts(w):
    """Skipping, crossing and Hall parts of l_eff/W without bulk collisions."""
    c = 1 - w
    skip_sum = np.arccos(c) - c * np.sqrt(1 - c * c)
    q = w**2 - w**3 / 3

    def squared_hop(z):
        upper = np.sqrt(max(0.0, 1 - (z - w / 2)**2))
        lower = np.sqrt(max(0.0, 1 - (z + w / 2)**2))
        return (2 * w * z / (upper + lower))**2

    t = 2 * quad(squared_hop, 0, 1 - w / 2, epsabs=0, epsrel=1e-8, limit=300)[0]
    return np.array([4 * q, t, skip_sum**2 / (2 - w)]) / (np.pi * w**2)


def clean_length(w):
    return clean_parts(w).sum()


def zero_field_length(k, p=0.0):
    """l_eff/W at B = 0 with specular fraction p of the edge reflections."""
    def integrand(s):
        e = np.exp(-k / s)
        return np.sqrt(1 - s * s) * (1 - (1 - p) * s / k * (1 - e) / (1 - p * e))
    cuts = [0.0] + [c for c in (k, 10 * k, 100 * k) if c < 1] + [1.0]
    total = sum(quad(integrand, a, b, limit=200)[0]
                for a, b in zip(cuts[:-1], cuts[1:]))
    return 4 / np.pi * total / k


def kinetic_length(w, k, n_leg=5, n_y=60, n_arc=32):
    """l_eff/W from the Boltzmann equation along orbits; lengths in units of R."""
    eps = k / w
    t, wt = leggauss(n_arc)
    van = legvander(t, n_arc)
    order = np.arange(n_arc)
    integ = np.empty((n_arc, n_arc))
    integ[:, 0] = t + 1
    integ[:, 1:] = (van[:, 2:] - van[:, :-2]) / (2 * order[1:] + 1)
    cumulative = integ @ (((2 * order + 1) / 2)[:, None] * van[:, :-1].T * wt)
    a, wa = leggauss(n_y)

    def centres(lo, hi):
        half = (hi - lo) / 2
        return ((lo + hi) / 2 + half * np.sin(np.pi * a / 2),
                wa * half * np.pi / 2 * np.cos(np.pi * a / 2))

    def angle(c):
        return np.arccos(np.clip(c, -1, 1))

    arcs = []  # centre, weight, first angle, last angle, first edge, last edge
    yc, wy = centres(-1, min(1, w - 1))
    arcs.append((yc, wy, angle(yc), 2 * np.pi - angle(yc), -1, -1))
    yc, wy = centres(max(1, w - 1), w + 1)
    arcs.append((yc, wy, -angle(yc - w), angle(yc - w), 1, 1))
    if w < 2:
        yc, wy = centres(w - 1, 1)
        arcs.append((yc, wy, angle(yc), angle(yc - w), -1, 1))
        arcs.append((yc, wy, 2 * np.pi - angle(yc - w),
                     2 * np.pi - angle(yc), 1, -1))
    elif w > 2:
        yc, wy = centres(1, w - 1)
        arcs.append((yc, wy, 0 * yc, 0 * yc + 2 * np.pi, 0, 0))
    proj = np.zeros((n_leg, n_leg + 2))
    current = np.zeros(n_leg + 2)
    flux = np.zeros(n_leg + 2)
    for yc, wy, first, last, edge0, edge1 in arcs:
        span = last - first
        path = span[:, None] * (t + 1) / 2
        theta = first[:, None] + path
        pos = 2 * (yc[:, None] - np.cos(theta)) / w - 1
        phi = legvander(pos, 2 * n_leg - 1)[..., 1::2]
        source = np.concatenate([np.cos(theta)[..., None], eps * phi,
                                 np.zeros(theta.shape + (1,))], axis=2)
        source *= np.exp(eps * path)[..., None] * span[:, None, None] / 2
        gained = np.einsum('ij,yjs->yis', cumulative, source)
        full = np.einsum('j,yjs->ys', wt, source)
        decay = np.exp(-eps * span)[:, None]
        start = np.zeros_like(full)
        if edge0 == 0:
            start = full * decay / (1 - decay)
        else:
            start[:, -1] = edge0
        g = np.exp(-eps * path)[..., None] * (start[:, None, :] + gained)
        g_end = decay * (start + full)
        measure = wy[:, None] * span[:, None] / 2 * wt / (2 * np.pi)
        proj += np.einsum('yi,yij,yis->js', measure, phi, g)
        current += np.einsum('yi,yis->s', measure * np.cos(theta), g)
        if edge1 == 1:
            flux += wy @ g_end
        if edge0 == 1:
            flux -= wy @ start
    matrix = np.zeros((n_leg + 1, n_leg + 1))
    matrix[:n_leg] = -proj[:, 1:]
    matrix[np.arange(n_leg), np.arange(n_leg)] += w / (4 * np.arange(n_leg) + 3)
    matrix[-1] = flux[1:]
    unknown = np.linalg.solve(matrix, np.append(proj[:, 0], -flux[0]))
    return 2 * (current[0] + current[1:] @ unknown) / w**2


def walk_length(w, k, seed, specular=0.0, kicks=1, forget=False,
                n=12000, widths=300):
    """l_eff/W and its standard error from the spread of random walkers."""
    rng = np.random.default_rng(seed)
    y, th = w * rng.random(n), 2 * np.pi * rng.random(n)
    x, left = np.zeros(n), np.full(n, widths * w)
    finished = []
    kick_size = np.sqrt(-2 * np.log(1 - 1 / kicks)) if kicks > 1 else 0
    while len(x):
        m = len(x)
        yc = y + np.cos(th)
        low = np.where(abs(yc) <= 1,
                       (-np.arccos(np.clip(yc, -1, 1)) - th) % (2 * np.pi), np.inf)
        up = np.where(abs(yc - w) <= 1,
                      (np.arccos(np.clip(yc - w, -1, 1)) - th) % (2 * np.pi), np.inf)
        free = rng.exponential(w / k / kicks, m)
        step = np.minimum(np.minimum(low, up), np.minimum(free, left))
        new = th + step
        x = x + np.sin(new) - np.sin(th)
        y = np.clip(yc - np.cos(new), 0, w)
        left = left - step
        hit = (step == low) | (step == up)
        at_top = step == up
        if forget:
            at_top = np.where(hit, rng.random(m) < 0.5, at_top)
        y = np.where(hit, np.where(at_top, w, 0.0), y)
        emitted = np.arccos(2 * rng.random(m) - 1) * np.where(at_top, -1, 1)
        if specular:
            emitted = np.where(rng.random(m) < specular, -new, emitted)
        if kicks > 1:
            scattered = new + kick_size * rng.standard_normal(m)
        else:
            scattered = 2 * np.pi * rng.random(m)
        th = np.where(hit, emitted, scattered) % (2 * np.pi)
        alive = left > 0
        finished.append(x[~alive])
        x, y, th, left = x[alive], y[alive], th[alive], left[alive]
    sq = np.concatenate(finished)**2 / (widths * w * w)
    return sq.mean(), sq.std() / np.sqrt(n)


# Clean limit: peak, its parts and its flatness
best = minimize_scalar(clean_length, bounds=(0.2, 1.5), method='bounded',
                       options={'xatol': 1e-6})
w_clean, length_clean = best.x, best.fun
assert 0.57 < w_clean < 0.60
print(f"Clean-limit peak: W/R = {w_clean:.4f}, l_eff/W = {length_clean:.4f}")
print(f"Resistance at W/R=0.55 below clean peak: "
      f"{100 * (1 - length_clean / clean_length(0.55)):.3f} %")
print("Clean limit: W/R, skipping, crossing, Hall part, total l_eff/W")
for w in (0.1, 0.3, w_clean, 1.0, 1.5):
    parts = clean_parts(w)
    print(f"  {w:.3f} {parts[0]:.4f} {parts[1]:.4f} {parts[2]:.4f} {parts.sum():.4f}")
table = np.array([clean_parts(w) for w in np.linspace(0.05, 1.95, 39)])
assert np.all(np.diff(table[:, 0]) < 0) and np.all(np.diff(table[:, 1]) < 0)
assert np.all(np.diff(table[:, 2]) > 0)

# Logarithmic limits
w_small, k_small = 1e-3, 1e-4
weak = (np.log(8 / w_small) + 1.5) / np.pi
zero = 2 / np.pi * (np.log(2 / k_small) + 0.5 - np.euler_gamma)
assert abs(clean_length(w_small) / weak - 1) < 5e-3
assert abs(zero_field_length(k_small) / zero - 1) < 5e-3
print(f"W/R=0.001: l_eff/W = {clean_length(w_small):.4f}, log law {weak:.4f}")
print(f"B=0, W/l=0.0001: l_eff/W = {zero_field_length(k_small):.4f}, "
      f"log law {zero:.4f}")

# Kinetic equation against the clean formula
for w in (0.2, w_clean, 1.2):
    assert abs(kinetic_length(w, 1e-6) / clean_length(w) - 1) < 1e-3

# Random walk: the Hall part is the memory of the edge
w_test = 1.2
kept, kept_err = walk_length(w_test, 1e-9, 1)
lost, lost_err = walk_length(w_test, 1e-9, 2, forget=True)
no_hall = clean_parts(w_test)[:2].sum()
assert abs(kept / clean_length(w_test) - 1) < 0.06
assert abs(lost / no_hall - 1) < 0.06
print(f"Walk, W/R=1.2: l_eff/W = {kept:.3f} +- {kept_err:.3f}, "
      f"formula {clean_length(w_test):.3f}")
print(f"Walk, random edge: l_eff/W = {lost:.3f} +- {lost_err:.3f}, "
      f"formula without Hall part {no_hall:.3f}")


def find_peak(k):
    r = minimize_scalar(lambda w: kinetic_length(w, k), bounds=(0.2, 1.5),
                        method='bounded', options={'xatol': 1e-5})
    return r.x, r.fun


print("Finite l: W/l, peak W/R, peak resistance / zero-field resistance")
for k in (0.2, 0.1, 0.05, 0.02, 0.005):
    wp, lp = find_peak(k)
    print(f"  {k:.3f} {wp:.4f} {zero_field_length(k) / lp:.4f}")

# Example: rough values typical of a high-mobility GaAs channel
density, mobility, width, temp = 3e15, 100.0, 500e-9, 1.5
mass = 0.067 * const.m_e
kf = np.sqrt(2 * np.pi * density)
mfp = const.hbar * kf * mobility / const.e
k = width / mfp
fermi = (const.hbar * kf)**2 / (2 * mass)
field_unit = const.hbar * kf / (const.e * width)  # field at which R = W
sheet = 1 / (density * const.e * mobility)
w_peak, length_peak = find_peak(k)
length_zero = zero_field_length(k)
assert abs(kinetic_length(2e-4, k, n_y=400) / length_zero - 1) < 0.01
fine = kinetic_length(w_peak, k, n_leg=8, n_y=100, n_arc=48)
assert abs(fine / length_peak - 1) < 2e-3
assert length_peak < length_zero and length_peak < kinetic_length(1.5, k)
walk, walk_err = walk_length(w_peak, k, 3)
assert abs(walk / length_peak - 1) < 0.06
print(f"Inputs: n = {density / 1e4:.1e} cm^-2, mobility = {mobility * 1e4:.1e} "
      f"cm2/Vs, W = {width * 1e9:.0f} nm, T = {temp} K")
print(f"kF = {kf * 1e-9:.4f} nm^-1, Fermi energy = {fermi / const.e * 1e3:.2f} meV")
print(f"Mean free path l = {mfp * 1e9:.0f} nm, W/l = {k:.4f}")
print(f"Peak: W/R = {w_peak:.4f}, R = {width / w_peak * 1e9:.0f} nm, "
      f"B = {w_peak * field_unit:.4f} T")
print(f"l_eff: B=0 {length_zero * width * 1e9:.0f} nm, "
      f"peak {length_peak * width * 1e9:.0f} nm")
print(f"Sheet resistance: bulk {sheet:.2f} ohm, B=0 "
      f"{sheet / (k * length_zero):.1f} ohm, peak {sheet / (k * length_peak):.1f} ohm")
print(f"Random walk at peak: l_eff/W = {walk:.3f} +- {walk_err:.3f}, "
      f"kinetic equation {length_peak:.3f}")
half_target = 2 / (1 / length_zero + 1 / length_peak)
w_half = np.exp(brentq(lambda u: kinetic_length(np.exp(u), k, n_y=200)
                       - half_target, np.log(1e-3), np.log(w_peak), xtol=1e-5))
longest = 2 * np.arccos(1 - w_half) / w_half * width
print(f"Half rise: W/R = {w_half:.4f}, B = {w_half * field_unit * 1e3:.2f} mT, "
      f"longest arc = {longest * 1e9:.0f} nm")
print(f"Onset scale 10 (W/l)^2 = {10 * k * k:.4f}")
print("Example: W/R, classical sheet resistance in ohm (Landau oscillations, large at the last point, left out)")
for w in (0.01, 0.1, 0.3, 1.0, 1.5):
    print(f"  {w:.2f} {sheet / (k * kinetic_length(w, k, n_y=150)):.1f}")
strong = [kinetic_length(4.0, k, n_leg=m, n_y=100, n_arc=64) for m in (5, 7)]
assert abs(strong[0] / strong[1] - 1) < 0.02 and strong[1] > length_zero
print(f"  4.00 {sheet / (k * strong[1]):.1f}")

# Rough measures for some of the effects that the model leaves out
spec_peak, spec_err = walk_length(w_peak, k, 4, specular=0.5)
spec_ratio = zero_field_length(k, 0.5) / spec_peak
soft_peak, soft_err = walk_length(w_peak, k, 5, kicks=10)
soft_zero, soft_zero_err = walk_length(1e-3, k, 6, kicks=10)
soft_ratio = soft_zero / soft_peak
soft_ratio_err = soft_ratio * np.hypot(soft_err / soft_peak,
                                       soft_zero_err / soft_zero)
b_peak = w_peak * field_unit
thermal = const.k * temp
damp = 2 * np.pi**2 * thermal * mass / (const.hbar * const.e * b_peak)
ee_length = const.hbar * fermi / thermal**2 * const.hbar * kf / mass
print(f"Ratio at W/R={w_peak:.3f} to B=0, diffuse edges: "
      f"{length_zero / length_peak:.3f}")
print(f"Same, half specular edges: {spec_ratio:.3f} "
      f"+- {spec_ratio * spec_err / spec_peak:.3f}")
print(f"Same, ten random kicks per transport mean free path: {soft_ratio:.3f} +- {soft_ratio_err:.3f}")
print(f"Single-particle length for that case: {mfp / 10 * 1e9:.0f} nm")
print(f"Subbands kF W/pi = {kf * width / np.pi:.1f}, Landau filling = "
      f"{density * const.h / (const.e * b_peak):.0f}")
print(f"Relative change of R for an energy shift of kT, kT/(2 EF) = {100 * thermal / (2 * fermi):.2f} %")
print(f"Thermal factor for the Landau spacing of a wide sheet, not for the subbands of this wire = {damp / np.sinh(damp):.1e}")
print(f"Electron-electron length, order of magnitude = {ee_length * 1e9:.0e} nm")
print("OK")
```

Output:

```
Clean-limit peak: W/R = 0.5835, l_eff/W = 1.5610
Resistance at W/R=0.55 below clean peak: 0.055 %
Clean limit: W/R, skipping, crossing, Hall part, total l_eff/W
  0.100 1.2308 0.6198 0.0578 1.9084
  0.300 1.1459 0.3099 0.1817 1.6374
  0.583 1.0256 0.1517 0.3837 1.5610
  1.000 0.8488 0.0547 0.7854 1.6889
  1.500 0.6366 0.0105 1.8074 2.4545
W/R=0.001: l_eff/W = 3.3385, log law 3.3382
B=0, W/l=0.0001: l_eff/W = 6.2556, log law 6.2556
Walk, W/R=1.2: l_eff/W = 1.878 +- 0.024, formula 1.865
Walk, random edge: l_eff/W = 0.780 +- 0.010, formula without Hall part 0.795
Finite l: W/l, peak W/R, peak resistance / zero-field resistance
  0.200 0.5836 1.2037
  0.100 0.5845 1.3733
  0.050 0.5842 1.5826
  0.020 0.5838 1.9002
  0.005 0.5835 2.4291
Inputs: n = 3.0e+11 cm^-2, mobility = 1.0e+06 cm2/Vs, W = 500 nm, T = 1.5 K
kF = 0.1373 nm^-1, Fermi energy = 10.72 meV
Mean free path l = 9037 nm, W/l = 0.0553
Peak: W/R = 0.5842, R = 856 nm, B = 0.1056 T
l_eff: B=0 1126 nm, peak 727 nm
Sheet resistance: bulk 20.81 ohm, B=0 166.9 ohm, peak 258.7 ohm
Random walk at peak: l_eff/W = 1.438 +- 0.018, kinetic equation 1.453
Half rise: W/R = 0.0796, B = 14.39 mT, longest arc = 5045 nm
Onset scale 10 (W/l)^2 = 0.0306
Example: W/R, classical sheet resistance in ohm (Landau oscillations, large at the last point, left out)
  0.01 178.6
  0.10 218.4
  0.30 248.1
  1.00 241.3
  1.50 175.1
  4.00 26.6
Ratio at W/R=0.584 to B=0, diffuse edges: 1.550
Same, half specular edges: 1.254 +- 0.016
Same, ten random kicks per transport mean free path: 1.182 +- 0.021
Single-particle length for that case: 904 nm
Subbands kF W/pi = 21.9, Landau filling = 117
Relative change of R for an energy shift of kT, kT/(2 EF) = 0.60 %
Thermal factor for the Landau spacing of a wide sheet, not for the subbands of this wire = 2.4e-05
Electron-electron length, order of magnitude = 1e+05 nm
OK
```
